## A split resonance in a self-injection-locked laser

**Student (wrong attempt):** A DFB laser at 1550 nm is butt-coupled to a silicon nitride spiral closed into a resonator with loaded $Q_m$ = 2 × 10⁸. I want the locked linewidth. For weak backscatter I have

$$K=4\Gamma_m\sqrt{1+\alpha^2}\,\frac{Q_m}{Q_d},\qquad \frac{\Delta\nu}{\Delta\nu_0}=\frac1{K^2},\qquad Q_d=\frac{\omega_m\tau_{rt}\sqrt R}{1-R}.$$

I assume a free-running linewidth $\Delta\nu_0$ = 100 kHz, $\alpha$ = 2.5, and an equivalent two-mirror laser cavity with output power reflectivity $R$ = 0.3 and round-trip time $\tau_{rt}$ = 10 ps. That gives $Q_d$ = 9510.

For the resonator I assume $\eta=\kappa_c/\kappa$ = 0.5, the coupling share of the total energy decay rate $\kappa$. The backscatter rate in units of $\kappa/2$ is $\beta$, assumed to be 3, so the resonance is split. An assumed amplitude fraction $t_c$ = 0.01 survives the trip from laser to resonator and back.

I tune to one peak of the doublet and optimise the phase. The peak reflection is

$$\Gamma_m=2\eta\beta t_c .$$

So $K$ = 6800, and the linewidth is 0.00217 Hz. **This answer is wrong.**

### The symptom

**Lecturer:** Divide your $\Gamma_m$ by $t_c$. What does the resonator itself reflect?

**Student:** $2\eta\beta$ = 3.00. That is an amplitude.

**Lecturer:** It exceeds 1. Your passive resonator returns more power than it receives.

**Student:** Perhaps the resonance builds the field up.

**Lecturer:** Inside, yes. The outgoing wave must still obey energy conservation. The faulty line is $\Gamma_m=2\eta\beta t_c$, which holds for $\beta\ll1$. Let us derive the reflection without that premise.

### The resonator

**Lecturer:** Write fields as $e^{i\omega t}$ and let $x=2Q_m(\omega-\omega_m)/\omega_m$. The forward amplitude $a$ and backward amplitude $b$, driven by an incoming wave $s$, satisfy

$$(1+ix)a-i\beta b=\frac{2\sqrt{\kappa_c}}{\kappa}s,\qquad (1+ix)b-i\beta a=0 .$$

I take one mode pair, one bus waveguide and lossless coupling between the two directions. The returned wave is $\sqrt{\kappa_c}\,b$. Apart from a constant phase, the reflection is therefore

$$g(x)=\frac{2\eta\beta}{(1+ix)^2+\beta^2}.$$

**Student:** At $x=0$ and small $\beta$ that is my $2\eta\beta$.

**Lecturer:** Now look at the magnitude for any $\beta$:

$$|g|^2=\frac{4\eta^2\beta^2}{(1+x^2-\beta^2)^2+4\beta^2}.$$

For $\beta>1$ the first square vanishes at $x_p=\pm\sqrt{\beta^2-1}$. These are the two peaks, and there $|g|=\eta$. More backscatter moves them apart but does not raise them.

**Student:** Then I replace $2\eta\beta$ by $\eta$ and keep the rest. That gives $K=4\eta t_c\sqrt{1+\alpha^2}\,Q_m/Q_d$ and a linewidth of 0.0779 Hz.

**Lecturer:** Your reflection is now right, but the 4 still belongs to the unsplit resonance. To see why, we need the laser.

### The laser

**Lecturer:** Let $\Gamma$ be the amplitude reflection seen by the laser, and $r=\sqrt R$. The output facet then acts as $r_{\rm eff}=(r+\Gamma)/(1+r\Gamma)$. To first order in $\Gamma$,

$$\ln\frac{r_{\rm eff}}{r}=\frac{1-R}{\sqrt R}\,\Gamma .$$

Dividing by $\tau_{rt}$ gives a complex rate $(\omega_m/Q_d)\Gamma$. Its real part adds to the field growth and its imaginary part shifts the frequency.

**Student:** And $\alpha$?

**Lecturer:** In steady state the carriers change the field gain rate by $-(\omega_m/Q_d)\,{\rm Re}\,\Gamma$. With the convention that a gain-rate change $G$ shifts the angular frequency by $\alpha G$,

$$\omega-\omega_0=\frac{\omega_m}{Q_d}\left({\rm Im}\,\Gamma-\alpha\,{\rm Re}\,\Gamma\right),$$

where $\omega_0$ is the free-running frequency. Put $\Gamma=t_ce^{i\varphi}g(x)$ and $\psi=\varphi-\arctan\alpha$. Since $1-i\alpha=\sqrt{1+\alpha^2}\,e^{-i\arctan\alpha}$,

$$\omega_0=\omega-\frac{\omega_m}{Q_d}\,t_c\sqrt{1+\alpha^2}\;{\rm Im}\!\left[e^{i\psi}g(x)\right].$$

For a short delay $\psi$ is constant across the resonance. Differentiating gives

$$F=\frac{d\omega_0}{d\omega}=1-2\Lambda\,{\rm Im}\!\left[e^{i\psi}g'(x)\right],\qquad \Lambda=t_c\sqrt{1+\alpha^2}\,\frac{Q_m}{Q_d}.$$

**Student:** Why does the linewidth get $F^2$ and not $F$?

**Lecturer:** A slow fluctuation $\delta\omega_0$ becomes $\delta\omega=\delta\omega_0/F$, so the spectral density of frequency noise falls by $F^2$. For white frequency noise the linewidth is proportional to that density. I assume that gain and resonator follow the fluctuations that set the linewidth, and that $\omega_m$ itself is free of noise. Then $\Delta\nu/\Delta\nu_0=1/F^2$.

### Where the 4 comes from, and where it goes

**Lecturer:** The best phase turns $-{\rm Im}[e^{i\psi}g']$ into $|g'|$, so $F=1+2\Lambda|g'|$. Differentiate $g$ first for weak backscatter, at $x=0$.

**Student:** The denominator is $(1+ix)^2$, so $g'(0)=-2i\,g(0)$. With $\Gamma_m=t_c|g(0)|$ I get $F=1+4\Gamma_m\sqrt{1+\alpha^2}\,Q_m/Q_d$. That is my formula once $K\gg1$.

**Lecturer:** One doubling comes from the definition of $x$, the other from the squared response. Now take a split peak. At $x_p$ the denominator equals $2(1+ix_p)$, so

$$g(x_p)=\frac{\eta\beta}{1+ix_p},\qquad g'(x_p)=-i\,g(x_p).$$

**Student:** The second doubling has gone.

**Lecturer:** Yes. At its peak, each line of the doublet has the relative slope of a single Lorentzian $1/(1+ix)$. With $|g'(x_p)|=\eta$, the mended result for $\beta>1$ is

$$F_p=1+2\eta\,t_c\sqrt{1+\alpha^2}\,\frac{Q_m}{Q_d},\qquad \frac{\Delta\nu}{\Delta\nu_0}=\frac1{F_p^2}.$$

It contains no $\beta$: the stabilisation at the peak has saturated.

**Student:** Suppose I tune midway between the peaks instead. There $x=0$, as in the weak formula.

**Lecturer:** The position is the same, but the slope is not:

$$|g'(0)|=\frac{4\eta\beta}{(1+\beta^2)^2},\qquad F_0=1+\frac{8\eta\beta}{(1+\beta^2)^2}\,\Lambda .$$

For your $\beta$ this gives $F_0$ = 69.0, which is below $F_p$ = 567. The midpoint linewidth is 21.0 Hz, wider than at the peak.

### The size of the error

**Student:** So what should my answer have been?

**Lecturer:** For the assumed model, with the laser on one peak and the phase optimised there:

| Calculation | Linewidth (Hz) |
|---|---|
| Weak formula with $2\eta\beta$ (wrong) | 0.00217 |
| Weak formula with the reflection capped at $\eta$ (wrong) | 0.0779 |
| Slope of the split peak | 0.311 |

Your first linewidth was too small by a factor of 143. For $F_p\gg1$ this factor tends to $(4\beta)^2$: the impossible reflection multiplied $K$ by $2\beta$, the wrong slope doubled it again, and the linewidth squares both.

**Student:** And capping the reflection alone left a factor of 3.99.

**Lecturer:** Yes. Before using the 4, check that $\beta\ll1$. If the resonance is split, take both the height and the slope from $g(x)$. The locked linewidth here is 0.311 Hz.